# Atomic oxygen in 10 mTorr O2: ozone formation against wall recombination: verification in Python

```python
"""Lifetime of atomic oxygen in low-pressure O2: ozone formation against walls.

Result under test:
  ozone channel  O + O2 + M -> O3 + M :  tau_oz = 1 / (k3 n^2),  n = p/(kB T)
  wall channel   tau_wall ~ Lambda^2/D + (V/A) 2(2-gamma)/(gamma v)
  and tau_oz (hours) >> tau_wall (milliseconds to a fraction of a second).
Symbols: n gas density, k3 three-body coefficient, D diffusion coefficient of
O in O2, Lambda diffusion length of a closed cylinder (radius R, height L),
V volume, A wall area, v mean thermal speed of O, gamma wall-loss probability.
All SI inside. Rate coefficients, gamma, the collision diameter and the plasma
data are rough typical inputs.
"""
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.optimize import brentq
from scipy.special import j0, j1, jn_zeros

kB = const.k
pressure = 10e-3 * const.torr
T = 300.0
R, L = 0.15, 0.10
mass_O = 15.999 * const.atomic_mass
mass_O2 = 2 * mass_O
diameter = 0.32e-9        # rough O-O2 hard-sphere collision diameter
k3 = 6e-46                # rough, m^6/s at 300 K
k3_exponent = -2.4        # rough temperature exponent of k3
k_O_O3 = 8e-21            # rough, m^3/s, O + O3 -> 2 O2
k_O_O_M = 5e-45           # rough, m^6/s, O + O + M -> O2 + M
k_capture = 3e-18         # rough, m^3/s, O + O2 -> O3*
gamma_active, gamma_passive = 0.1, 1e-3

# ---------- ozone channel ----------
n = pressure / (kB * T)
rate_oz = k3 * n**2
tau_oz = 1 / rate_oz

# Two-step mechanism: capture, break-up, stabilization by collision
sigma = np.pi * diameter**2
mu_stab = mass_O2 * 3 * mass_O / (mass_O2 + 3 * mass_O)
k_stab = sigma * np.sqrt(8 * kB * T / (np.pi * mu_stab))
k_breakup = k_capture * k_stab / k3
mp.mp.dps = 60
for density in (n, 100 * n):
    ka, ks, kd, nn = map(mp.mpf, (k_capture, k_stab, k_breakup, density))
    matrix = mp.matrix([[-ka * nn, kd], [ka * nn, -(kd + ks * nn)]])
    eigenvalues = mp.eig(matrix, left=False, right=False)
    slow = float(min(abs(e) for e in eigenvalues))
    assert abs(slow / (k3 * density**2) - 1) < 1e-4


def efold_time(x_start, with_O3_loss=True, with_OO_loss=True):
    """Time for O to fall by e in a vessel with inert walls; y = fractions."""
    def chemistry(t, y):
        atom, molecule, ozone = y
        total = atom + molecule + ozone
        form = k3 * n**2 * atom * molecule * total
        destroy = k_O_O3 * n * atom * ozone * with_O3_loss
        pair = k_O_O_M * n**2 * atom**2 * total * with_OO_loss
        return [-form - destroy - 2 * pair,
                -form + 2 * destroy + pair, form - destroy]

    def fallen(t, y):
        return y[0] / x_start - np.exp(-1)
    fallen.terminal = True
    run = solve_ivp(chemistry, (0, 5 * tau_oz), [x_start, 1 - x_start, 0.0],
                    method="Radau", events=fallen, rtol=1e-7,
                    atol=1e-8 * x_start)
    return run.t_events[0][0]


tau_trace = efold_time(1e-7)
assert abs(tau_trace / tau_oz - 1) < 0.01
tau_doubled = efold_time(1e-2, with_OO_loss=False)
# one per cent of O shifts the O2 density by about one per cent
assert abs(tau_doubled / tau_oz - 0.5) < 0.015
tau_dissociated = efold_time(0.1)
assert tau_dissociated > 3600

# ---------- diffusion coefficient ----------
mu = mass_O * mass_O2 / (mass_O + mass_O2)
g_mean = np.sqrt(8 * kB * T / (np.pi * mu))
D = 3 * kB * T / (4 * mu * n * sigma * g_mean)
v_mean = np.sqrt(8 * kB * T / (np.pi * mass_O))

# Friction average <g g_x> over a Maxwellian displaced by a small drift
drift = 5.0
nodes, weights = np.polynomial.legendre.leggauss(120)
g_top = 10 * np.sqrt(kB * T / mu)
g = 0.5 * g_top * (nodes + 1)[:, None]
cosine = nodes[None, :]
weight = 0.5 * g_top * weights[:, None] * weights[None, :]
maxwell = (mu / (2 * np.pi * kB * T))**1.5 * np.exp(
    -mu * (g**2 - 2 * g * drift * cosine + drift**2) / (2 * kB * T))
friction = np.sum(weight * 2 * np.pi * g**2 * maxwell * g * g * cosine)
assert abs(friction / (4 / 3 * g_mean * drift) - 1) < 1e-3

# ---------- wall channel ----------
volume = np.pi * R**2 * L
area = 2 * np.pi * R * (R + L)
bessel_zero = jn_zeros(0, 1)[0]
Lambda2 = 1 / ((np.pi / L)**2 + (bessel_zero / R)**2)


def surface_time(gamma):
    return volume / area * 2 * (2 - gamma) / (gamma * v_mean)


def wall_time(gamma):
    return Lambda2 / D + surface_time(gamma)


def eigenmode_time(gamma, diffusion):
    """Slowest diffusion mode with the partly absorbing boundary condition."""
    h = gamma * v_mean / (2 * (2 - gamma) * diffusion)
    x = brentq(lambda s: s * np.sin(s) - h * L / 2 * np.cos(s), 0, np.pi / 2)
    y = brentq(lambda s: s * j1(s) - h * R * j0(s), 0, bessel_zero)
    return 1 / (diffusion * ((2 * x / L)**2 + (y / R)**2))


gamma_scan = np.logspace(-5, 0, 41)
join_error = max(abs(wall_time(q) / eigenmode_time(q, D) - 1)
                 for q in gamma_scan)
assert join_error < 0.08


def simulated_time(gamma, count, rng):
    """Free flights, hard-sphere collisions with thermal O2, diffuse walls."""
    s_atom = np.sqrt(kB * T / mass_O)
    s_molecule = np.sqrt(kB * T / mass_O2)
    g_max = 5.5 * np.sqrt(kB * T / mu)
    trial_rate = n * sigma * g_max
    radius = R * np.sqrt(rng.random(count))
    angle = 2 * np.pi * rng.random(count)
    r = np.array([radius * np.cos(angle), radius * np.sin(angle),
                  L * rng.random(count)])
    v = rng.normal(0, s_atom, (3, count))
    clock = np.zeros(count)
    deaths = []
    while clock.size:
        t_gas = rng.exponential(1 / trial_rate, clock.size)
        t_end = np.where(v[2] > 0, L - r[2], -r[2]) / v[2]
        a = v[0]**2 + v[1]**2
        b = r[0] * v[0] + r[1] * v[1]
        c = np.maximum(R**2 - r[0]**2 - r[1]**2, 0)
        t_side = (-b + np.sqrt(b**2 + a * c)) / a
        t_wall = np.minimum(t_end, t_side)
        step = np.minimum(t_gas, t_wall)
        r += v * step
        clock += step
        at_wall = t_wall < t_gas
        # gas collisions, accepted in proportion to the relative speed
        i = np.flatnonzero(~at_wall)
        partner = rng.normal(0, s_molecule, (3, i.size))
        speed = np.sqrt(np.sum((v[:, i] - partner)**2, axis=0))
        real = rng.random(i.size) < speed / g_max
        i, partner, speed = i[real], partner[:, real], speed[real]
        direction = rng.normal(size=(3, i.size))
        direction /= np.sqrt(np.sum(direction**2, axis=0))
        v[:, i] = (mass_O * v[:, i] + mass_O2 * partner
                   + mass_O2 * speed * direction) / (mass_O + mass_O2)
        # end plates
        i = np.flatnonzero(at_wall & (t_end <= t_side))
        top = r[2, i] > L / 2
        r[2, i] = np.where(top, L, 0.0)
        inward = s_atom * np.sqrt(2 * rng.exponential(1, i.size))
        v[:, i] = rng.normal(0, s_atom, (3, i.size))
        v[2, i] = np.where(top, -inward, inward)
        # side wall
        i = np.flatnonzero(at_wall & (t_end > t_side))
        normal = r[:2, i] / np.hypot(r[0, i], r[1, i])
        inward = s_atom * np.sqrt(2 * rng.exponential(1, i.size))
        along = rng.normal(0, s_atom, (2, i.size))
        v[0, i] = -inward * normal[0] - along[0] * normal[1]
        v[1, i] = -inward * normal[1] + along[0] * normal[0]
        v[2, i] = along[1]
        lost = at_wall & (rng.random(clock.size) < gamma)
        if lost.any():
            deaths.append(clock[lost])
            r, v, clock = r[:, ~lost], v[:, ~lost], clock[~lost]
    deaths = np.concatenate(deaths)
    start = np.median(deaths)       # higher modes not fully gone at gamma 0.5
    return np.mean(deaths[deaths > start]) - start


rng = np.random.default_rng(12345)
simulated = {q: simulated_time(q, count, rng)
             for q, count in ((0.1, 7000), (0.5, 9000))}
for q, value in simulated.items():
    # sampling noise near 2 %, plus a bias of the after-median estimate:
    # about 4 % short at gamma 0.5, where higher modes still contribute
    assert abs(value / wall_time(q) - 1) < 0.10

tau_active, tau_passive = wall_time(gamma_active), wall_time(gamma_passive)
assert tau_oz > 3600 and tau_oz / tau_passive > 1e4

# ---------- limits of the claim ----------
gamma_critical = 4 * volume / (area * v_mean * tau_oz)
gamma_root = 10**brentq(
    lambda s: np.log(eigenmode_time(10**s, D) / tau_oz), -10, 0)
assert abs(gamma_critical / gamma_root - 1) < 0.01
p_cross = pressure * (tau_oz * D / Lambda2)**(1 / 3)
factor_root = brentq(lambda f: np.log(
    eigenmode_time(gamma_active, D / f) * f**2 / tau_oz), 1, 1e4)
assert abs(p_cross / (pressure * factor_root) - 1) < 0.03

# ---------- neglected effects ----------
T_hot = 500.0
n_hot = pressure / (kB * T_hot)
tau_hot = 1 / (k3 * (T_hot / T)**k3_exponent * n_hot**2)
flow_sccm = 50.0
loschmidt = const.atm / (kB * 273.15)
tau_pump = n * volume / (flow_sccm * 1e-6 * loschmidt / 60)
n_e, k_ionize = 1e16, 2e-16     # rough, m^-3 and m^3/s near 3 eV
tau_ionize = 1 / (n_e * k_ionize)
assert max(tau_pump, tau_ionize) < 1e-3 * tau_oz


def show(label, value, unit="", digits=3):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("pressure", pressure / const.torr * 1e3, "mTorr")
show("pressure in SI", pressure, "Pa", 4)
show("gas temperature", T, "K")
show("chamber radius", R * 100, "cm")
show("chamber height", L * 100, "cm")
show("three-body coefficient k3 (rough input)", k3, "m^6/s")
show("gas density n", n, "m^-3")
show("ozone formation rate per atom", rate_oz, "s^-1")
show("O lifetime against ozone formation tau_oz", tau_oz, "s")
show("O lifetime against ozone formation tau_oz", tau_oz / 3600, "h")
show("capture coefficient (rough input)", k_capture, "m^3/s")
show("stabilizing collision coefficient", k_stab, "m^3/s")
show("implied lifetime of O3*", 1 / k_breakup * 1e12, "ps")
show("time between collisions of O3*", 1 / (k_stab * n) * 1e6, "us")
show("chance that O3* is stabilized", k_stab * n / k_breakup)
show("integrated e-fold time, trace O, over tau_oz", tau_trace / tau_oz, "", 4)
show("same, 1 % O with O+O3 loss, no O+O+M", tau_doubled / tau_oz)
show("O-O2 collision diameter (rough input)", diameter * 1e9, "nm")
show("mean relative speed O-O2", g_mean, "m/s")
show("mean thermal speed of O", v_mean, "m/s")
show("diffusion coefficient D", D, "m^2/s")
show("friction average over (4/3) g u", friction / (4/3*g_mean*drift), "", 6)
show("volume over wall area", volume / area * 100, "cm")
show("diffusion length Lambda", np.sqrt(Lambda2) * 100, "cm")
show("diffusion time Lambda^2/D", Lambda2 / D * 1e3, "ms")
show("active wall gamma (rough input)", gamma_active)
show("surface term, active wall", surface_time(gamma_active) * 1e3, "ms")
show("wall lifetime, active wall", tau_active * 1e3, "ms")
show("passive wall gamma (rough input)", gamma_passive)
show("surface term, passive wall", surface_time(gamma_passive) * 1e3, "ms")
show("wall lifetime, passive wall", tau_passive * 1e3, "ms")
show("largest error of joined formula vs eigenmode", join_error * 100, "%", 2)
for q, value in simulated.items():
    show(f"simulated wall lifetime, gamma {q}", value * 1e3, "ms")
    show(f"joined formula, gamma {q}", wall_time(q) * 1e3, "ms")
show("tau_wall/tau_oz, active wall", tau_active / tau_oz)
show("tau_wall/tau_oz, passive wall", tau_passive / tau_oz)
show("tau_oz/tau_wall, active wall", tau_oz / tau_active)
show("tau_oz/tau_wall, passive wall", tau_oz / tau_passive)
show("critical gamma", gamma_critical)
show("crossover pressure, active wall", p_cross / const.torr, "Torr")
show("O+O3 coefficient (rough input)", k_O_O3, "m^3/s")
show("O+O+M coefficient (rough input)", k_O_O_M, "m^6/s")
show("all-gas-phase e-fold time at 10 % O", tau_dissociated / 3600, "h")
show("temperature exponent of k3 (rough input)", k3_exponent)
show(f"O lifetime against ozone formation at {T_hot:.0f} K, same pressure", tau_hot / 3600, "h")
show("feed flow (rough input)", flow_sccm, "sccm")
show("pumping residence time", tau_pump * 1e3, "ms")
show("electron density (rough input)", n_e, "m^-3")
show("ionization coefficient (rough input)", k_ionize, "m^3/s")
show("lifetime against ionization", tau_ionize * 1e3, "ms")
print("every check passed")
```

Printed output:

```
pressure: 10 mTorr
pressure in SI: 1.333 Pa
gas temperature: 300 K
chamber radius: 15 cm
chamber height: 10 cm
three-body coefficient k3 (rough input): 6e-46 m^6/s
gas density n: 3.22e+20 m^-3
ozone formation rate per atom: 6.22e-05 s^-1
O lifetime against ozone formation tau_oz: 1.61e+04 s
O lifetime against ozone formation tau_oz: 4.47 h
capture coefficient (rough input): 3e-18 m^3/s
stabilizing collision coefficient: 1.85e-16 m^3/s
implied lifetime of O3*: 1.08 ps
time between collisions of O3*: 16.8 us
chance that O3* is stabilized: 6.44e-08
integrated e-fold time, trace O, over tau_oz: 0.9985
same, 1 % O with O+O3 loss, no O+O+M: 0.506
O-O2 collision diameter (rough input): 0.32 nm
mean relative speed O-O2: 772 m/s
mean thermal speed of O: 630 m/s
diffusion coefficient D: 2.19 m^2/s
friction average over (4/3) g u: 1.00001
volume over wall area: 3 cm
diffusion length Lambda: 2.84 cm
diffusion time Lambda^2/D: 0.366 ms
active wall gamma (rough input): 0.1
surface term, active wall: 1.81 ms
wall lifetime, active wall: 2.18 ms
passive wall gamma (rough input): 0.001
surface term, passive wall: 190 ms
wall lifetime, passive wall: 191 ms
largest error of joined formula vs eigenmode: 1.1 %
simulated wall lifetime, gamma 0.1: 2.17 ms
joined formula, gamma 0.1: 2.18 ms
simulated wall lifetime, gamma 0.5: 0.626 ms
joined formula, gamma 0.5: 0.652 ms
tau_wall/tau_oz, active wall: 1.35e-07
tau_wall/tau_oz, passive wall: 1.19e-05
tau_oz/tau_wall, active wall: 7.39e+06
tau_oz/tau_wall, passive wall: 8.43e+04
critical gamma: 1.18e-08
crossover pressure, active wall: 3.53 Torr
O+O3 coefficient (rough input): 8e-21 m^3/s
O+O+M coefficient (rough input): 5e-45 m^6/s
all-gas-phase e-fold time at 10 % O: 1.59 h
temperature exponent of k3 (rough input): -2.4
O lifetime against ozone formation at 500 K, same pressure: 42.3 h
feed flow (rough input): 50 sccm
pumping residence time: 102 ms
electron density (rough input): 1e+16 m^-3
ionization coefficient (rough input): 2e-16 m^3/s
lifetime against ionization: 500 ms
every check passed
```
